# Self-trapping of a single Holstein polaron is a smooth crossover: verification in Python

```python
"""Self-trapping of one Holstein polaron is a crossover, not a transition.

Result under test: for phonon energy > 0 the ground-state energy E0 of one
electron on a ring is a smooth function of coupling; the classical-lattice
energy has a kink on four sites.
H = -t sum(c+_i c_i+1 + h.c.) + w sum b+_i b_i - g w sum n_i (b_i + b+_i)
t: hopping (eV), w: phonon energy (eV), Ep = g^2 w: relaxation energy (eV),
lam = Ep/(2t), share = -dE0/dEp: part of the distortion on the electron's site.
Phonon zero-point energy is left out. Bases are cut at a total phonon number.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.optimize import minimize, minimize_scalar
from scipy import constants as const

HOP = 0.20
QUANTUM = 0.10
EP_WORK = 0.50
SPACING_NM = 0.30
rng = np.random.default_rng(7)


def occupations(modes, cutoff):
    """All phonon occupations with total <= cutoff, in lexicographic order."""
    occ = np.zeros((1, 0), dtype=int)
    for _ in range(modes):
        room = cutoff - occ.sum(axis=1) + 1
        new = np.concatenate([np.arange(r) for r in room])
        occ = np.column_stack([np.repeat(occ, room, axis=0), new])
    return occ.astype(int)


def displacements(occ, cutoff):
    """Sparse matrices b + b+ for every mode."""
    size, modes = occ.shape
    weight = (cutoff + 1) ** np.arange(modes - 1, -1, -1)
    keys = occ @ weight
    source = np.nonzero(occ.sum(axis=1) < cutoff)[0]
    result = []
    for m in range(modes):
        target = np.searchsorted(keys, keys[source] + weight[m])
        value = np.sqrt(occ[source, m] + 1.0)
        up = sp.csr_matrix((value, (target, source)), shape=(size, size))
        result.append((up + up.T).tocsr())
    return result


def ring_parts(sites, cutoff, neighbour=0.0):
    """Fixed-momentum sector, uniform mode removed; neighbour = coupling of
    the electron to each adjacent site relative to its own site."""
    q = 2 * np.pi * np.arange(1, sites) / sites
    occ = occupations(sites - 1, cutoff)
    norm = 1 + 2 * neighbour**2
    form = (1 + 2 * neighbour * np.cos(q)) / np.sqrt(norm)
    x = sum(f * d for f, d in zip(form, displacements(occ, cutoff)))
    uniform = (1 + 2 * neighbour) ** 2 / norm / sites
    return occ @ q, occ.sum(axis=1), (x / np.sqrt(sites)).tocsr(), uniform


def ground(parts, quantum, ep, momentum=0.0, levels=1):
    """Energy, share, gap to next level of the sector (if levels=2), vector."""
    phonon_q, number, x, uniform = parts
    g = np.sqrt(ep / quantum)
    diagonal = -2 * HOP * np.cos(momentum - phonon_q) + quantum * number
    h = (sp.diags(diagonal) - g * quantum * x).tocsr()
    start = 1 + 0.5 * rng.random(len(number))
    w, v = eigsh(h, k=levels, which="SA", v0=start, ncv=30, tol=1e-10)
    order = np.argsort(w)
    w, vec = w[order], v[:, order[0]]
    share = uniform + vec @ (x @ vec) / (2 * g)
    gap = w[1] - w[0] if levels > 1 else np.nan
    return w[0] - uniform * ep, share, gap, vec


def steepest(parts, quantum):
    """Coupling where share rises fastest within the search range, and its rate
    with two step sizes. A result at the upper limit, about 1.57, means that
    the true maximum lies at stronger coupling."""
    def share(lam):
        return ground(parts, quantum, 2 * HOP * lam)[1]

    def rate(lam, h=0.01):
        return (share(lam + h) - share(lam - h)) / (2 * h)

    grid = np.linspace(0.3, 1.5, 9)
    j = int(np.argmax(np.diff([share(lam) for lam in grid])))
    mid = 0.5 * (grid[j] + grid[j + 1])
    best = minimize_scalar(lambda lam: -rate(lam), method="bounded",
                           bounds=(mid - 0.15, mid + 0.15),
                           options={"xatol": 0.01}).x
    return best, rate(best), rate(best, 0.005)


def classical_terms(vector):
    """Hopping energy / t and sum psi^4 of the normalized vector."""
    psi = vector / np.sqrt(vector @ vector)
    return -2 * psi @ np.roll(psi, 1), np.sum(psi**4)


def classical_energy(vector, lam):
    kinetic, fourth = classical_terms(vector)
    return kinetic - 2 * lam * fourth


SITE_START = np.array([0.8, 0.4, 0.2, 0.4])
BOND_START = np.array([0.65, 0.63, 0.3, 0.31])


def classical(lam):
    """Lowest classical-lattice energy (eV) and its share on four sites."""
    candidates = [np.ones(4)]
    for start in (SITE_START, BOND_START, np.array([0.97, 0.15, 0.05, 0.15])):
        candidates.append(minimize(classical_energy, start, args=(lam,)).x)
    best = min(candidates, key=lambda c: classical_energy(c, lam))
    return HOP * classical_energy(best, lam), classical_terms(best)[1]


RAW_CUTOFF = 20
raw_occ = occupations(4, RAW_CUTOFF)
raw_x = displacements(raw_occ, RAW_CUTOFF)


def raw_ring(ep, offset=0.0):
    """Four-site ring straight from the definition; site 0 lowered by offset."""
    g = np.sqrt(ep / QUANTUM)
    hop = np.zeros((4, 4))
    for i in range(4):
        hop[i, (i + 1) % 4] = hop[(i + 1) % 4, i] = -HOP
    hop[0, 0] = -offset
    size = len(raw_occ)
    h = sp.kron(sp.csr_matrix(hop), sp.identity(size), format="csr")
    local = [sp.diags(QUANTUM * raw_occ.sum(axis=1)) - g * QUANTUM * x
             for x in raw_x]
    h = (h + sp.block_diag(local, format="csr")).tocsr()
    w, v = eigsh(h, k=2, which="SA", v0=rng.random(4 * size), ncv=40, tol=1e-10)
    order = np.argsort(w)
    psi = v[:, order[0]].reshape(4, size)
    profile = [sum(psi[i] @ (raw_x[(i + r) % 4] @ psi[i]) for i in range(4))
               / (2 * g) for r in range(4)]
    return w[order], psi, (psi**2).sum(axis=1), np.array(profile)


print(f"hopping t = {HOP:.2f} eV, phonon energy = {QUANTUM:.2f} eV")
print(f"working point: Ep = {EP_WORK:.2f} eV, lambda = {EP_WORK/(2*HOP):.2f},"
      f" g^2 = {EP_WORK/QUANTUM:.1f}")

# Sector method against the raw definition, and properties of the ground state
main = ring_parts(4, 24)
e_work, s_work, _, _ = ground(main, QUANTUM, EP_WORK)
levels, psi, density, profile = raw_ring(EP_WORK)
e_quarter = ground(main, QUANTUM, EP_WORK, momentum=np.pi / 2)[0]
assert abs(levels[0] - e_work) < 1e-5
assert abs((levels[1] - levels[0]) - (e_quarter - e_work)) < 1e-5
assert levels[1] - levels[0] > 1e-4
assert np.min(psi * np.sign(psi.sum())) > -1e-7
assert np.allclose(density, 0.25, atol=1e-5)
assert abs(profile.sum() - 1) < 1e-4 and abs(profile[0] - s_work) < 1e-4
print(f"E0 at working point: sector {e_work:.6f} eV, raw {levels[0]:.6f} eV")
print(f"raw ring, first excitation: {1e3*(levels[1]-levels[0]):.3f} meV")
print("electron density per site:", " ".join(f"{d:.4f}" for d in density))
print("distortion share at distance 0,1,2,3 sites:",
      " ".join(f"{p:.4f}" for p in profile))

# Slope of the energy, weak-coupling share, curvature bound
step = 2e-4
slope = (ground(main, QUANTUM, EP_WORK + step)[0]
         - ground(main, QUANTUM, EP_WORK - step)[0]) / (2 * step)
assert abs(slope + s_work) < 1e-5
band = 2 * HOP * (1 - np.cos(2 * np.pi * np.arange(4) / 4))
weak = np.mean(QUANTUM / (QUANTUM + band))
weak_num = ground(main, QUANTUM, 1e-4)[1]
assert abs(weak - weak_num) < 1e-3
print(f"weak-coupling share: formula {weak:.4f}, diagonalization {weak_num:.4f}")

g_mid, dg = np.sqrt(2 * HOP / QUANTUM), 1e-3


def reduced_energy(g):
    return ground(main, QUANTUM, g * g * QUANTUM)[0] + main[3] * g * g * QUANTUM


curvature = (reduced_energy(g_mid + dg) - 2 * reduced_energy(g_mid)
             + reduced_energy(g_mid - dg)) / dg**2
_, _, gap_mid, vec = ground(main, QUANTUM, 2 * HOP, levels=2)
force = QUANTUM * (main[2] @ vec)
bound = 2 * (force @ force - (vec @ force) ** 2) / gap_mid
assert 0 < -curvature <= bound * (1 + 1e-4)
print(f"lambda=1, uniform mode removed: -E''(g) = {-curvature:.4f} eV,"
      f" bound {bound:.4f} eV")

# Classical lattice: stability limit and first-order kink
for n in (4, 12):
    limit = n * (1 - np.cos(2 * np.pi / n)) / 4
    wave = 1 + 0.01 * np.cos(2 * np.pi * np.arange(n) / n)
    flat = np.ones(n)
    for factor, sign in ((0.98, 1), (1.02, -1)):
        change = (classical_energy(wave, factor * limit)
                  - classical_energy(flat, factor * limit))
        assert sign * change > 0
    print(f"classical stability limit, {n} sites: lambda = {limit:.4f}")


def crossing(vector):
    kinetic, fourth = classical_terms(vector)
    return (kinetic + 2) / (2 * (fourth - 0.25))


lam_c = min(minimize(crossing, s).fun for s in (SITE_START, BOND_START))
s_below, s_above = classical(lam_c - 1e-3)[1], classical(lam_c + 1e-3)[1]
assert abs(s_below - 0.25) < 1e-6 and s_above > 0.35
rates = [(classical(lam_c + h)[1] - classical(lam_c - h)[1]) / (2 * h)
         for h in (0.01, 0.005)]
assert rates[1] / rates[0] > 1.6
print(f"classical kink, 4 sites: lambda_c = {lam_c:.4f},"
      f" share jumps {s_below:.4f} -> {s_above:.4f}")
print(f"classical rate of share, step 0.01: {rates[0]:.2f},"
      f" step 0.005: {rates[1]:.2f}")

# Energy curve of the example
print("lambda | E0 (eV) | share | sector gap (eV) | classical E (eV) | share")
for lam in (0.25, 0.50, 0.75, 1.00, 1.25, 1.50):
    e, s, gap, _ = ground(main, QUANTUM, 2 * HOP * lam, levels=2)
    e_cl, s_cl = classical(lam)
    assert gap > 0.1 * QUANTUM
    print(f"{lam:.2f} | {e:.5f} | {s:.4f} | {gap:.4f} | {e_cl:.5f} | {s_cl:.4f}")

# Analytic curve against kinked curve: polynomial interpolation, with errors
# taken on an even grid that can miss the largest error, at the kink
domain = [0.3, 1.5]
points = np.linspace(*domain, 61)


def quantum_curve(lams):
    return np.array([ground(main, QUANTUM, 2 * HOP * a)[0] for a in lams])


def classical_curve(lams):
    return np.array([classical(a)[0] for a in lams])


errors = {}
for name, curve in (("quantum", quantum_curve), ("classical", classical_curve)):
    exact = curve(points)
    errors[name] = [np.max(np.abs(np.polynomial.Chebyshev.interpolate(
        curve, n - 1, domain=domain)(points) - exact)) for n in (8, 16, 24)]
    print(f"{name} interpolation error, 8/16/24 nodes (eV):",
          " ".join(f"{e:.1e}" for e in errors[name]))
assert errors["quantum"][2] < errors["quantum"][0] / 30
assert errors["classical"][2] > errors["classical"][0] / 10

# Sharpening as the phonon energy falls, with two-sided energy bounds
print("phonon energy (eV) | steepest lambda in search range | rate, step 0.01 | step 0.005")
peak = []
for quantum, cutoff in ((0.20, 18), (0.10, 24), (0.05, 30), (0.025, 40)):
    parts = ring_parts(4, cutoff)
    for lam in (0.6, 1.2):
        e, e_cl = ground(parts, quantum, 2 * HOP * lam)[0], classical(lam)[0]
        assert e_cl - 1.5 * quantum <= e <= e_cl
    where, rate, rate_half = steepest(parts, quantum)
    assert abs(rate_half / rate - 1) < 0.05
    peak.append(rate)
    print(f"{quantum:.3f} | {where:.2f} | {rate:.3f} | {rate_half:.3f}")
assert np.all(np.diff(peak) > 0)

# Larger ring and coupling to neighbouring sites
six = ring_parts(6, 16)
where, rate, rate_half = steepest(six, QUANTUM)
assert abs(rate_half / rate - 1) < 0.05
print(f"six sites, 0.10 eV: steepest lambda {where:.2f}, rate {rate:.3f},"
      f" half step {rate_half:.3f}")
NEIGHBOUR = 0.3
where, rate, rate_half = steepest(ring_parts(4, 24, NEIGHBOUR), QUANTUM)
assert abs(rate_half / rate - 1) < 0.05
print(f"neighbour coupling {NEIGHBOUR:.1f}, 4 sites: at search limit lambda"
      f" {where:.2f}, rate {rate:.3f}, half step {rate_half:.3f}")

# Size of neglected effects at the working point
e_six = ground(six, QUANTUM, EP_WORK)[0]
width = ground(six, QUANTUM, EP_WORK, momentum=np.pi)[0] - e_six
print(f"six sites: E0 = {e_six:.5f} eV, polaron bandwidth {1e3*width:.2f} meV,"
      f" bare {4e3*HOP:.0f} meV")
TEMPERATURE = 358.0
thermal = const.k * TEMPERATURE / const.e
bose = 1 / np.expm1(QUANTUM / thermal)
print(f"at {TEMPERATURE:.0f} K: kT = {1e3*thermal:.2f} meV,"
      f" phonons per mode {bose:.4f}")
FIELD_MV_CM = 1.0
drop = FIELD_MV_CM * 1e8 * SPACING_NM * 1e-9
print(f"field {FIELD_MV_CM:.1f} MV/cm over {SPACING_NM:.2f} nm:"
      f" {1e3*drop:.1f} meV per site")
OFFSET = 0.05
weak_density = raw_ring(0.10, OFFSET)[2][0]
strong_density = raw_ring(EP_WORK, OFFSET)[2][0]
assert strong_density > weak_density > 0.25
print(f"site lowered by {1e3*OFFSET:.0f} meV holds {weak_density:.4f} electron"
      f" at Ep=0.10 eV, {strong_density:.4f} at Ep={EP_WORK:.2f} eV")
EPS_FAST, EPS_STATIC = 6.0, 100.0
polar = (const.e / (8 * np.pi * const.epsilon_0 * SPACING_NM * 1e-9)
         * (1 / EPS_FAST - 1 / EPS_STATIC))
print(f"long-range polarization energy outside {SPACING_NM:.2f} nm"
      f" (permittivities {EPS_FAST:.0f}, {EPS_STATIC:.0f}): {polar:.3f} eV")
print("OK")
```

Printed output:

```
hopping t = 0.20 eV, phonon energy = 0.10 eV
working point: Ep = 0.50 eV, lambda = 1.25, g^2 = 5.0
E0 at working point: sector -0.620110 eV, raw -0.620110 eV
raw ring, first excitation: 22.223 meV
electron density per site: 0.2500 0.2500 0.2500 0.2500
distortion share at distance 0,1,2,3 sites: 0.5875 0.1626 0.0873 0.1626
weak-coupling share: formula 0.3778, diagonalization 0.3778
lambda=1, uniform mode removed: -E''(g) = 0.1566 eV, bound 0.3069 eV
classical stability limit, 4 sites: lambda = 1.0000
classical stability limit, 12 sites: lambda = 0.4019
classical kink, 4 sites: lambda_c = 0.9136, share jumps 0.2500 -> 0.5014
classical rate of share, step 0.01: 13.73, step 0.005: 26.22
lambda | E0 (eV) | share | sector gap (eV) | classical E (eV) | share
0.25 | -0.43842 | 0.3913 | 0.1745 | -0.42500 | 0.2500
0.50 | -0.47843 | 0.4101 | 0.1495 | -0.45000 | 0.2500
0.75 | -0.52076 | 0.4387 | 0.1226 | -0.47500 | 0.2500
1.00 | -0.56687 | 0.4887 | 0.0935 | -0.51148 | 0.6437
1.25 | -0.62011 | 0.5875 | 0.0687 | -0.58533 | 0.8051
1.50 | -0.68651 | 0.7441 | 0.0611 | -0.66964 | 0.8733
quantum interpolation error, 8/16/24 nodes (eV): 5.9e-06 3.2e-09 6.5e-12
classical interpolation error, 8/16/24 nodes (eV): 3.9e-03 1.5e-03 7.3e-04
phonon energy (eV) | steepest lambda in search range | rate, step 0.01 | step 0.005
0.200 | 1.57 | 0.279 | 0.279
0.100 | 1.41 | 0.659 | 0.659
0.050 | 1.18 | 1.413 | 1.415
0.025 | 1.05 | 2.887 | 2.908
six sites, 0.10 eV: steepest lambda 1.35, rate 0.670, half step 0.670
neighbour coupling 0.3, 4 sites: at search limit lambda 1.57, rate 0.102, half step 0.102
six sites: E0 = -0.61325 eV, polaron bandwidth 25.38 meV, bare 800 meV
at 358 K: kT = 30.85 meV, phonons per mode 0.0407
field 1.0 MV/cm over 0.30 nm: 30.0 meV per site
site lowered by 50 meV holds 0.3032 electron at Ep=0.10 eV, 0.7477 at Ep=0.50 eV
long-range polarization energy outside 0.30 nm (permittivities 6, 100): 0.376 eV
OK
```
